# Why a PAW dataset keeps the functional that generated it: a numerical check

```python
"""
Result under test: a PAW dataset made with LDA is not exact for PBE.
Its frozen core gives an error that more partial waves cannot remove; its
partial waves and v-bar add no error to the energy of a fixed smooth orbital
that the smooth partial waves span, but even then a change of v-bar can shift
the self-consistent energy at second order. In the reference atom the total-energy error is
second order in the functional change, the eigenvalue error first order.

System: Be, core 1s^2, valence 2s^f, spin-restricted, Hartree atomic units.
lam: functional (1-lam)*LDA + lam*PBE.   u(r) = r R(r): radial orbital.
AE: all-electron with relaxed core.      FC: all-electron with frozen core.
vbar: local potential of the dataset, zero outside the augmentation sphere.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf.dft import libxc

EV = physical_constants["Hartree energy in eV"][0]
Z, R_SPHERE, R_CORE = 4.0, 2.0, 1.0
MIX, TOL = 0.4, 1e-9

# ---- radial finite elements: orbitals vanish at r = 0 and at the outer wall
edges = np.array([0, .25, .6, 1., 1.5, 2., 3., 4.5, 7., 10.5, 15., 20.])
order, nq = 10, 14
n_el = len(edges) - 1
t, wt = leg.leggauss(nq)
s_nodes = -np.cos(np.pi * np.arange(order + 1) / order)
inv_nodes = np.linalg.inv(leg.legvander(s_nodes, order))
inv_quad = np.linalg.inv(leg.legvander(t, nq - 1))
val_el = leg.legvander(t, order) @ inv_nodes
der_el = leg.legvander(t, order - 1) @ leg.legder(np.eye(order + 1)) @ inv_nodes
der_q = leg.legvander(t, nq - 2) @ leg.legder(np.eye(nq)) @ inv_quad
B = np.zeros((n_el * nq, n_el * order + 1))
D = np.zeros_like(B)
DQ = np.zeros((n_el * nq, n_el * nq))
r = np.zeros(n_el * nq)
w = np.zeros(n_el * nq)
nodes = np.zeros(n_el * order + 1)
for e in range(n_el):
    h = edges[e + 1] - edges[e]
    q = slice(e * nq, (e + 1) * nq)
    k = slice(e * order, (e + 1) * order + 1)
    r[q], w[q] = edges[e] + h * (t + 1) / 2, wt * h / 2
    nodes[k] = edges[e] + h * (s_nodes + 1) / 2
    B[q, k], D[q, k], DQ[q, q] = val_el, der_el * 2 / h, der_q * 2 / h
B, D, nodes = B[:, 1:-1], D[:, 1:-1], nodes[1:-1]
M = B.T @ (w[:, None] * B)
K = D.T @ (w[:, None] * D)
W = 4 * np.pi * r**2 * w
rr = np.outer(r, r)
COUL = (B @ np.linalg.solve(K, B.T) + rr / edges[-1]) / rr
inside = (r < R_SPHERE).astype(float)


def density(f, u, du):
    """Density and radial slope of f electrons in the orbital u."""
    n = f * u**2 / (4 * np.pi * r**2)
    dn = f * (2 * u * du / r**2 - 2 * u**2 / r**3) / (4 * np.pi)
    return n, dn


def xc_terms(lam, n, dn):
    """Energy per electron, multiplicative part and gradient part of v_xc."""
    n = np.maximum(n, 1e-30)
    e0, v0 = libxc.eval_xc("lda,vwn", n)[:2]
    rho = np.array([n, dn, 0 * n, 0 * n])
    e1, v1 = libxc.eval_xc("pbe,pbe", rho)[:2]
    e0, e1 = np.ravel(e0), np.ravel(e1)
    vrho = (1 - lam) * np.ravel(v0[0]) + lam * np.ravel(v1[0])
    vsig = np.where(n > 1e-12, np.nan_to_num(np.ravel(v1[1])), 0.0)
    grad = 2 * lam * vsig * dn
    return (1 - lam) * e0 + lam * e1, vrho - 2 * grad / r, grad


def strong_xc(lam, n, dn):
    """v_xc as an ordinary function of r."""
    _, mult, grad = xc_terms(lam, n, dn)
    return mult - DQ @ grad


def matrix(V, dV, mult, grad, weight):
    """Matrix of a local potential, gradient part in weak form."""
    cross = V.T @ ((weight * grad)[:, None] * dV)
    return V.T @ ((weight * mult)[:, None] * V) + cross + cross.T


def ae_energy(lam, f, core, val):
    uc, duc, uv, duv = B @ core, D @ core, B @ val, D @ val
    nc, dnc = density(2, uc, duc)
    nv, dnv = density(f, uv, duv)
    n, dn = nc + nv, dnc + dnv
    charge = W * n
    vh = COUL @ charge
    exc, mult, grad = xc_terms(lam, n, dn)
    energy = np.sum(w * (duc**2 + f / 2 * duv**2))
    energy += charge @ (vh / 2 - Z / r + exc)
    return energy, K / 2 + matrix(B, D, vh - Z / r + mult, grad, w)


def all_electron(lam, f, core=None):
    """Relaxed core if core is None, otherwise frozen core orbital."""
    H = K / 2 + matrix(B, D, -(1 + 3 * np.exp(-r)) / r, 0 * r, w)
    history = []
    for _ in range(200):
        if core is None:
            e, X = eigh(H, M, subset_by_index=[0, 1])
            c, v, eps = X[:, 0], X[:, 1], e[1]
        else:
            c, mc = core, M @ core
            proj = np.eye(len(c)) - np.outer(c, mc)
            Hp = proj.T @ H @ proj + 50 * np.outer(mc, mc)
            e, X = eigh((Hp + Hp.T) / 2, M, subset_by_index=[0, 0])
            v, eps = X[:, 0], e[0]
        energy, H_new = ae_energy(lam, f, c, v)
        history.append(eps)
        if len(history) > 3 and np.ptp(history[-3:]) < TOL:
            return dict(E=energy, eps=eps, core=c, val=v, H=H_new)
        H = H + MIX * (H_new - H)
    raise RuntimeError("all-electron iteration did not converge")


def end_jet(g, radius):
    """Value, slope and curvature at the right end of an element."""
    e = int(np.argmin(abs(edges - radius))) - 1
    c = inv_quad @ g[e * nq:(e + 1) * nq]
    s = 2 / (edges[e + 1] - edges[e])
    return np.array([leg.legval(1., leg.legder(c, m)) * s**m if m
                     else leg.legval(1., c) for m in range(3)])


def pseudize(X):
    """Smoothest odd polynomials with matched boundary data and overlaps."""
    deg = np.arange(1, 16, 2)
    xg, wg = leg.leggauss(24)
    xg, wg = (xg + 1) / 2, wg / 2
    F = leg.legvander(xg, 15)[:, deg]
    F2 = (leg.legvander(xg, 13) @ leg.legder(np.eye(16), 2))[:, deg]
    N, S = F.T @ (wg[:, None] * F), F2.T @ (wg[:, None] * F2)
    U = B @ X
    gram = U.T @ ((inside * w)[:, None] * U)
    Y, found = X.copy(), []
    for i in range(X.shape[1]):
        rows = [np.ones(len(deg)), deg * (deg + 1) / 2,
                (deg - 1) * deg * (deg + 1) * (deg + 2) / 8]
        data = list(end_jet(U[:, i], R_SPHERE) * R_SPHERE**np.arange(3))
        for j, cj in enumerate(found):
            rows.append(R_SPHERE * N @ cj)
            data.append(gram[j, i])
        L = np.array(rows, dtype=float)
        c0 = np.linalg.lstsq(L, np.array(data), rcond=None)[0]
        free = null_space(L)
        low = eigh(free.T @ S @ free, free.T @ N @ free)[0][0]

        def coefficients(p):
            A = S + (np.exp(p) - low) * N
            return c0 - free @ np.linalg.solve(free.T @ A @ free,
                                               free.T @ A @ c0)

        def norm_error(p):
            c = coefficients(p)
            return R_SPHERE * c @ N @ c - gram[i, i]

        c = coefficients(brentq(norm_error, -6, 25))
        found.append(c)
        full = np.zeros(16)
        full[deg] = c
        sel = nodes < R_SPHERE - 1e-9
        Y[sel, i] = leg.legval(nodes[sel] / R_SPHERE, full)
    return Y


def make_dataset(lam, atom, n_waves):
    """PAW dataset of the neutral atom for the functional lam."""
    e, V = eigh(atom["H"], M)
    pick = [1, int(np.argmin(abs(e - 0.8)))][:n_waves]
    X, eps = V[:, pick], e[pick]
    Y = pseudize(X)
    uc, duc = B @ atom["core"], D @ atom["core"]
    nc, dnc = density(2, uc, duc)
    v, s, k = end_jet(nc, R_CORE) * R_CORE**np.arange(3)
    c4 = (k - s) / 8
    c2 = (s - 4 * c4) / 2
    x = r / R_CORE
    ncs = np.where(x < 1, v - c2 - c4 + c2 * x**2 + c4 * x**4, nc)
    dncs = np.where(x < 1, (2 * c2 * x + 4 * c4 * x**3) / R_CORE, dnc)
    shape = inside * W * (1 - (r / R_SPHERE)**2)**2
    comp = (W @ (nc - ncs) - Z) * shape / shape.sum()
    # smooth potential: matched at the sphere, its value at r = 0 is a choice
    n, dn = density(2, B @ X[:, 0], D @ X[:, 0])
    v_true = COUL @ (W * (n + nc)) - Z / r + strong_xc(lam, n + nc, dn + dnc)
    v, s, _ = end_jet(v_true, R_SPHERE)
    centre = 1.0
    b4 = (s * R_SPHERE - 2 * (v - centre)) / 2
    b2 = v - centre - b4
    x = r / R_SPHERE
    smooth_v = centre + b2 * x**2 + b4 * x**4
    n, dn = density(2, B @ Y[:, 0], D @ Y[:, 0])
    n, dn = n + ncs, dn + dncs
    vh = COUL @ (W * n + comp)
    vbar = inside * (smooth_v - vh - strong_xc(lam, n, dn))
    _, mult, grad = xc_terms(lam, n, dn)
    H = K / 2 + matrix(B, D, vh + mult + vbar, grad, w)
    F = M @ Y * eps - H @ Y
    P = F @ np.linalg.inv(Y.T @ F)
    return dict(X=X, Y=Y, P=P, nc=nc, dnc=dnc, ncs=ncs, dncs=dncs, comp=comp,
                vbar=vbar, n=n, dn=dn, eps=eps, Tcore=np.sum(w * duc**2))


def paw_energy(ds, lam, f, x, vbar):
    c = ds["P"].T @ x
    u, du = B @ x, D @ x
    n, dn = density(f, u, du)
    n, dn = n + ds["ncs"], dn + ds["dncs"]
    charge = W * n
    total = charge + ds["comp"]
    vh = COUL @ total
    exc, mult, grad = xc_terms(lam, n, dn)
    E = ds["Tcore"] + f / 2 * np.sum(w * du**2) + total @ vh / 2
    E += charge @ (exc + vbar)
    H = K / 2 + matrix(B, D, vh + mult + vbar, grad, w)
    one = np.zeros((len(c), len(c)))
    mw = inside * w
    parts = ((1, ds["X"], ds["nc"], ds["dnc"], -Z / r, 0 * r),
             (-1, ds["Y"], ds["ncs"], ds["dncs"], vbar, ds["comp"]))
    for sign, waves, core, dcore, ext, comp in parts:
        V, dV = B @ waves, D @ waves
        n, dn = density(f, V @ c, dV @ c)
        n, dn = n + core, dn + dcore
        charge = inside * W * n
        total = charge + comp
        vh = COUL @ total
        exc, mult, grad = xc_terms(lam, n, dn)
        E += sign * (f / 2 * np.sum(mw * (dV @ c)**2) + total @ vh / 2
                     + charge @ (exc + ext))
        one += sign * (dV.T @ (mw[:, None] * dV) / 2
                       + matrix(V, dV, vh + mult + ext, grad, mw))
    return E, H + ds["P"] @ one @ ds["P"].T


def paw(ds, lam, f, vbar=None):
    """Self-consistent PAW energy, eigenvalue and smooth orbital."""
    vbar = ds["vbar"] if vbar is None else vbar
    x, H, history = ds["Y"][:, 0], None, []
    for _ in range(200):
        H_new = paw_energy(ds, lam, f, x, vbar)[1]
        H = H_new if H is None else H + MIX * (H_new - H)
        e, V = eigh((H + H.T) / 2, M, subset_by_index=[0, 7])
        k = int(np.argmax(abs(V.T @ (M @ x))))
        x = V[:, k]
        history.append(e[k])
        if len(history) > 3 and np.ptp(history[-3:]) < TOL:
            return paw_energy(ds, lam, f, x, vbar)[0], e[k], x
    raise RuntimeError("PAW iteration did not converge")


# ---- solver checks against exact hydrogenic results
e, V = eigh(K / 2 + matrix(B, D, -Z / r, 0 * r, w), M)
q1 = w * (B @ V[:, 0])**2
assert abs(e[0] + Z**2 / 2) < 1e-7
assert abs(q1 @ COUL @ q1 - 5 * Z / 8) < 1e-7

# ---- all-electron atoms; eigenvalue against occupation derivative
lda, pbe = all_electron(0, 2), all_electron(1, 2)
lda_ion, pbe_ion = all_electron(0, 1), all_electron(1, 1)
slope_f = (all_electron(1, 2.01)["E"] - all_electron(1, 1.99)["E"]) / 0.02
assert abs(slope_f - pbe["eps"]) < 1e-5

# ---- frozen LDA core: variational sign and orders in the functional change
fc = all_electron(1, 2, lda["core"])
fc_ion = all_electron(1, 1, lda["core"])
fc_own_ion = all_electron(1, 1, pbe["core"])
core_E, core_eps = {}, {}
for lam in (0.2, 0.4):
    a, b = all_electron(lam, 2), all_electron(lam, 2, lda["core"])
    core_E[lam], core_eps[lam] = b["E"] - a["E"], b["eps"] - a["eps"]
ratio_E = core_E[0.2] / core_E[0.4]
ratio_eps = core_eps[0.2] / core_eps[0.4]
assert fc["E"] > pbe["E"] and fc_ion["E"] > pbe_ion["E"]
assert abs(ratio_E - 0.25) < 0.04
assert abs(ratio_eps - 0.5) < 0.08

# ---- datasets; each must recover its own atom
ds1, ds2 = make_dataset(0, lda, 1), make_dataset(0, lda, 2)
ds_pbe = make_dataset(1, pbe, 2)
own_lda, own_pbe = paw(ds2, 0, 2), paw(ds_pbe, 1, 2)
for result, atom in ((own_lda, lda), (own_pbe, pbe)):
    assert abs(result[0] - atom["E"]) < 1e-6
    assert abs(result[1] - atom["eps"]) < 1e-6

# ---- fixed spanned orbital: LDA waves give its frozen-core PBE energy, any vbar
mix = np.array([1.0, 0.3])
E_span = ae_energy(1, 2, lda["core"], ds2["X"] @ mix)[0]
bump = inside * (1 - (r / R_SPHERE)**2)**2
span_error = 0.0
for shift in (0.0, 0.5):
    trial = paw_energy(ds2, 1, 2, ds2["Y"] @ mix, ds2["vbar"] + shift * bump)[0]
    span_error = max(span_error, abs(trial - E_span))
assert span_error < 1e-6

# ---- first-order energy change is exact in the reference atom
nc, dnc = density(2, B @ lda["core"], D @ lda["core"])
nv, dnv = density(2, B @ lda["val"], D @ lda["val"])
n0, dn0 = nc + nv, dnc + dnv
first_order = (W * n0) @ (xc_terms(1, n0, dn0)[0] - xc_terms(0, n0, dn0)[0])
paw_slope = (paw(ds2, 0.05, 2)[0] - paw(ds2, -0.05, 2)[0]) / 0.1
assert abs(paw_slope - first_order) < 2e-5

# ---- LDA datasets used with PBE, and exchange of vbar alone
p1, p2 = paw(ds1, 1, 2), paw(ds2, 1, 2)
i1, i2, i_own = paw(ds1, 1, 1), paw(ds2, 1, 1), paw(ds_pbe, 1, 1)
dv1, dv2 = [inside * (strong_xc(0, d["n"], d["dn"])
                      - strong_xc(1, d["n"], d["dn"])) for d in (ds1, ds2)]
swap1 = paw(ds1, 1, 2, ds1["vbar"] + dv1)[0] - p1[0]
swap2 = paw(ds2, 1, 2, ds2["vbar"] + dv2)[0] - p2[0]
c = ds1["P"].T @ p1[2]
n_s = density(2, B @ p1[2], D @ p1[2])[0]
n_1 = density(2, B @ ds1["Y"] @ c, D @ ds1["Y"] @ c)[0]
vbar_formula = np.sum(dv1 * inside * W * (n_s - n_1))
vbar_slope = (paw(ds1, 1, 2, ds1["vbar"] + 0.1 * dv1)[0]
              - paw(ds1, 1, 2, ds1["vbar"] - 0.1 * dv1)[0]) / 0.2
assert abs(vbar_slope - vbar_formula) < 0.03 * abs(vbar_formula) + 2e-8

# ---- worked numbers
ncp = density(2, B @ pbe["core"], D @ pbe["core"])[0]
ie = pbe_ion["E"] - pbe["E"]
ie_lda = lda_ion["E"] - lda["E"]
ie_fc_own = fc_own_ion["E"] - pbe["E"]
ie_fc = fc_ion["E"] - fc["E"]
ie_own, ie1, ie2 = i_own[0] - own_pbe[0], i1[0] - p1[0], i2[0] - p2[0]
meV = 1000 * EV
print(f"Sphere radius, core smoothing radius: {R_SPHERE}, {R_CORE} bohr")
print(f"Partial-wave energies (LDA): {ds2['eps'][0]:.5f}, {ds2['eps'][1]:.5f} Ha")
print(f"AE energy LDA: {lda['E']:.6f} Ha")
print(f"AE energy PBE: {pbe['E']:.6f} Ha")
print(f"2s eigenvalue LDA: {lda['eps']:.6f} Ha")
print(f"2s eigenvalue PBE: {pbe['eps']:.6f} Ha")
print(f"PBE dE/df by finite difference: {slope_f:.6f} Ha")
print(f"Integral |n_core PBE - n_core LDA|: {W @ abs(ncp - nc):.5f} electrons")
print(f"Largest change of vbar on unscreening, at grid points: {max(abs(dv2)):.5f} Ha")
print("-- total energy of neutral Be, PBE, error against AE PBE")
print(f"Frozen LDA core: {(fc['E'] - pbe['E']) * meV:.4f} meV")
print(f"PAW, LDA dataset, 1 wave: {(p1[0] - pbe['E']) * meV:.4f} meV")
print(f"PAW, LDA dataset, 2 waves: {(p2[0] - pbe['E']) * meV:.4f} meV")
print(f"PAW, PBE dataset, 2 waves: {(own_pbe[0] - pbe['E']) * meV:.4f} meV")
print(f"PAW minus frozen LDA core, 1 wave: {(p1[0] - fc['E']) * meV:.4f} meV")
print(f"PAW minus frozen LDA core, 2 waves: {(p2[0] - fc['E']) * meV:.4f} meV")
print("-- 2s eigenvalue, PBE, error against AE PBE")
print(f"Frozen LDA core: {(fc['eps'] - pbe['eps']) * meV:.4f} meV")
print(f"PAW, LDA dataset, 1 wave: {(p1[1] - pbe['eps']) * meV:.4f} meV")
print(f"PAW, LDA dataset, 2 waves: {(p2[1] - pbe['eps']) * meV:.4f} meV")
print("-- removal of one 2s electron, spin-restricted")
print(f"AE LDA: {ie_lda * EV:.5f} eV")
print(f"AE PBE: {ie:.6f} Ha = {ie * EV:.5f} eV")
print(f"AE PBE minus AE LDA: {(ie - ie_lda) * meV:.3f} meV")
print(f"Error, frozen PBE core: {(ie_fc_own - ie) * meV:.4f} meV")
print(f"Error, frozen LDA core: {(ie_fc - ie) * meV:.4f} meV")
print(f"Core mismatch (LDA core - PBE core): {(ie_fc - ie_fc_own) * meV:.4f} meV")
print(f"Error, PAW PBE dataset, 2 waves: {(ie_own - ie) * meV:.4f} meV")
print(f"Error, PAW LDA dataset, 1 wave: {(ie1 - ie) * meV:.4f} meV")
print(f"Error, PAW LDA dataset, 2 waves: {(ie2 - ie) * meV:.4f} meV")
print(f"PAW dataset mismatch, 2 waves: {(ie2 - ie_own) * meV:.4f} meV")
print("-- tests of the mechanism")
print(f"Core energy error at lam=0.2: {core_E[0.2] * meV:.5f} meV")
print(f"Core energy error at lam=0.4: {core_E[0.4] * meV:.5f} meV")
print(f"Ratio of energy errors: {ratio_E:.4f}")
print(f"Ratio of eigenvalue errors: {ratio_eps:.4f}")
print(f"First-order energy change, formula: {first_order:.6f} Ha")
print(f"First-order energy change, PAW: {paw_slope:.6f} Ha")
print(f"Largest error for spanned orbital: {span_error:.1e} Ha")
print(f"vbar exchanged, 1 wave: {swap1 * meV:.5f} meV")
print(f"vbar exchanged, 2 waves: {swap2 * meV:.5f} meV")
print(f"vbar derivative, formula: {vbar_formula * meV:.5f} meV")
print(f"vbar derivative, finite difference: {vbar_slope * meV:.5f} meV")
print("all good")
```

Output:

```
Sphere radius, core smoothing radius: 2.0, 1.0 bohr
Partial-wave energies (LDA): -0.20574, 0.72772 Ha
AE energy LDA: -14.447209 Ha
AE energy PBE: -14.629948 Ha
2s eigenvalue LDA: -0.205744 Ha
2s eigenvalue PBE: -0.206120 Ha
PBE dE/df by finite difference: -0.206122 Ha
Integral |n_core PBE - n_core LDA|: 0.02577 electrons
Largest change of vbar on unscreening, at grid points: 0.08938 Ha
-- total energy of neutral Be, PBE, error against AE PBE
Frozen LDA core: 30.1800 meV
PAW, LDA dataset, 1 wave: 29.7588 meV
PAW, LDA dataset, 2 waves: 29.7363 meV
PAW, PBE dataset, 2 waves: 0.0000 meV
PAW minus frozen LDA core, 1 wave: -0.4212 meV
PAW minus frozen LDA core, 2 waves: -0.4437 meV
-- 2s eigenvalue, PBE, error against AE PBE
Frozen LDA core: -5.4750 meV
PAW, LDA dataset, 1 wave: -5.9335 meV
PAW, LDA dataset, 2 waves: -5.4849 meV
-- removal of one 2s electron, spin-restricted
AE LDA: 9.51099 eV
AE PBE: 0.350920 Ha = 9.54902 eV
AE PBE minus AE LDA: 38.031 meV
Error, frozen PBE core: 1.0942 meV
Error, frozen LDA core: 11.4854 meV
Core mismatch (LDA core - PBE core): 10.3912 meV
Error, PAW PBE dataset, 2 waves: 1.1234 meV
Error, PAW LDA dataset, 1 wave: 10.4470 meV
Error, PAW LDA dataset, 2 waves: 11.4330 meV
PAW dataset mismatch, 2 waves: 10.3096 meV
-- tests of the mechanism
Core energy error at lam=0.2: 1.20593 meV
Core energy error at lam=0.4: 4.82501 meV
Ratio of energy errors: 0.2499
Ratio of eigenvalue errors: 0.5106
First-order energy change, formula: -0.181452 Ha
First-order energy change, PAW: -0.181452 Ha
Largest error for spanned orbital: 3.5e-13 Ha
vbar exchanged, 1 wave: 2.36184 meV
vbar exchanged, 2 waves: 1.74979 meV
vbar derivative, formula: 4.59022 meV
vbar derivative, finite difference: 4.59012 meV
all good
```
